# Magnetic Translations, Their Flux Phase, and the Dirac Condition on a Torus: test program

```python
"""
Magnetic translations of a charge q in a uniform field B along z (plane motion).
  pi = p - q A             kinetic momentum, any gauge A
  K  = pi + q B z_hat x r  generator;  T(a) = exp(-i a.K/hbar)
Results under test, with a x b = ax*by - ay*bx:
  (T(a) f)(r) = exp(i theta_a(r)) f(r - a),
  theta_a(r) = (q/hbar) [ line integral of A from r-a to r  +  B (a x r) ]
  T(a) commutes with pi;  T(a) T(b) = exp(i q B (a x b)/hbar) T(b) T(a)
  torus states exist only if N = q B (L1 x L2)/(2 pi hbar) is an integer;
  levels then have degeneracy a multiple of |N| if V has periods L1/N, L2/N.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh

# ---------- Part 1: operator identities in an unusual gauge ----------
x, y, s, t = sp.symbols("x y s t", real=True)
R = sp.Rational
hb, q, B = R(7, 10), -R(6, 5), R(13, 10)
chi = R(1, 5) * x**2 * y + R(3, 10) * x * y**2
Ax = -B * y / 2 + sp.diff(chi, x)
Ay = B * x / 2 + sp.diff(chi, y)
f = sp.exp(-(x**2 + 2 * y**2) / 2 + sp.I * x * y) * (1 + x + sp.I * y**2)


def shifted(g, ax, ay):
    return g.subs({x: x - ax, y: y - ay}, simultaneous=True)


def T(a, g):
    ax, ay = a
    along = sp.expand(shifted(ax * Ax + ay * Ay, t * ax, t * ay))
    line = sp.integrate(along, (t, 0, 1))
    theta = q / hb * (line + B * (ax * y - ay * x))
    return sp.exp(sp.I * theta) * shifted(g, ax, ay)


def pix(g):
    return -sp.I * hb * sp.diff(g, x) - q * Ax * g


def piy(g):
    return -sp.I * hb * sp.diff(g, y) - q * Ay * g


def Kx(g):
    return pix(g) - q * B * y * g


def Ky(g):
    return piy(g) + q * B * x * g


def size(expr):
    """Largest modulus of an expression over a few sample points."""
    fun = sp.lambdify((x, y), expr, "numpy")
    points = [(0.3, -0.4), (-0.7, 0.2), (0.9, 0.6), (0.1, 0.8)]
    return max(abs(complex(fun(px, py))) for px, py in points)


a, b = (R(1, 2), R(1, 5)), (-R(3, 10), R(2, 5))
ab = (a[0] + b[0], a[1] + b[1])
cross = a[0] * b[1] - a[1] * b[0]
assert size(pix(piy(f)) - piy(pix(f)) - sp.I * hb * q * B * f) < 1e-10
assert size(Kx(Ky(f)) - Ky(Kx(f)) + sp.I * hb * q * B * f) < 1e-10
for k_op in (Kx, Ky):
    for p_op in (pix, piy):
        assert size(k_op(p_op(f)) - p_op(k_op(f))) < 1e-10
# The explicit form is the exponential: right derivative and group law.
slope = sp.diff(T((s * a[0], s * a[1]), f), s).subs(s, 0)
assert size(slope + sp.I / hb * (a[0] * Kx(f) + a[1] * Ky(f))) < 1e-10
third, rest = R(1, 3), R(2, 3)
two_steps = T((third * a[0], third * a[1]), T((rest * a[0], rest * a[1]), f))
assert size(two_steps - T(a, f)) < 1e-10
magnetic_res = max(size(p(T(a, f)) - T(a, p(f))) for p in (pix, piy))
plain_res = max(size(p(shifted(f, *a)) - shifted(p(f), *a)) for p in (pix, piy))
assert magnetic_res < 1e-10 and plain_res > 1e-2
TaTb, TbTa = T(a, T(b, f)), T(b, T(a, f))
half_phase = sp.exp(sp.I * q * B * cross / (2 * hb))
assert size(TaTb - half_phase * T(ab, f)) < 1e-10
exchange_res = size(TaTb - half_phase**2 * TbTa)
assert exchange_res < 1e-10 and size(TaTb - TbTa) > 1e-2

# ---------- Part 2: existence of states on an oblique torus ----------
L1, L2 = np.array([1.0, 0.0]), np.array([0.3, 0.9])
twist = (0.4, 1.1)


def move(c, g, beta):
    """Magnetic translation in the symmetric gauge, beta = q B/hbar."""
    return lambda u, v: (np.exp(0.5j * beta * (c[0] * v - c[1] * u))
                         * g(u - c[0], v - c[1]))


def torus_state(N, centre):
    beta = 2 * np.pi * N / 0.9
    seed = move(centre, lambda u, v: np.exp(-abs(beta) * (u*u + v*v) / 4), beta)
    terms = []
    for m in range(-5, 6):
        for n in range(-5, 6):
            w = np.exp(-1j * (m * twist[0] + n * twist[1]))
            terms.append((w, move(m * L1, move(n * L2, seed, beta), beta)))
    return lambda u, v: sum(w * g(u, v) for w, g in terms)


rng = np.random.default_rng(5)
frac = rng.random((60, 2))
U, W = (frac @ np.array([L1, L2])).T


def boundary_error(N):
    beta = 2 * np.pi * N / 0.9
    psi = torus_state(N, np.array([0.35, 0.25]))
    ref = psi(U, W)
    errs = [np.max(abs(move(L, psi, beta)(U, W) - np.exp(1j * al) * ref))
            for L, al in zip((L1, L2), twist)]
    return max(errs) / np.max(abs(ref))


err_int, err_frac = boundary_error(-3), boundary_error(-2.5)
assert err_int < 1e-10 and err_frac > 0.1
ranks = {}
for N in (-2, -3, -4):
    centres = rng.random((9, 2)) @ np.array([L1, L2])
    samples = np.array([torus_state(N, c)(U, W) for c in centres])
    sv = np.linalg.svd(samples, compute_uv=False)
    ranks[N] = int(np.sum(sv > 1e-9 * sv[0]))
    assert ranks[N] == abs(N)

# ---------- Part 3: grid Hamiltonian on a square torus ----------
# Lengths in units of the side L, energies in units of hbar^2/(m L^2).


def hamiltonian(n, N, V=None):
    beta, H = 2 * np.pi * N, np.zeros((n * n, n * n), complex)
    for i in range(n):
        for j in range(n):
            u, v, here = i / n, j / n, i * n + j
            hop_x = -np.exp(0.5j * beta * v / n)
            hop_y = -np.exp(-0.5j * beta * u / n)
            if i == n - 1:
                hop_x *= np.exp(0.5j * beta * v)
            if j == n - 1:
                hop_y *= np.exp(-0.5j * beta * u)
            H[here, ((i + 1) % n) * n + j] += hop_x
            H[here, i * n + (j + 1) % n] += hop_y
    H = (H + H.conj().T + 4 * np.eye(n * n)) * n * n / 2
    if V is not None:
        g = np.arange(n) / n
        H += np.diag(V(g[:, None], g[None, :]).ravel())
    return H


def translation(n, N, steps, axis):
    """Magnetic translation by steps/n along one axis on torus functions."""
    beta, M = 2 * np.pi * N, np.zeros((n * n, n * n), complex)
    for i in range(n):
        for j in range(n):
            u, v, d = i / n, j / n, steps / n
            if axis == 0:
                k, area, seam = i - steps, d * v, v
                source = (k % n) * n + j
            else:
                k, area, seam = j - steps, -d * u, -u
                source = i * n + k % n
            phase = 0.5 * beta * (area - (seam if k < 0 else 0.0))
            M[i * n + j, source] = np.exp(1j * phase)
    return M


def flux_defects(H, n, N):
    """Number of plaquettes whose phase differs from the uniform value."""
    count = 0
    for i in range(n):
        for j in range(n):
            i2, j2 = (i + 1) % n, (j + 1) % n
            c = [i * n + j, i2 * n + j, i2 * n + j2, i * n + j2]
            loop = H[c[0], c[1]] * H[c[1], c[2]] * H[c[2], c[3]] * H[c[3], c[0]]
            loop /= abs(loop)
            count += abs(loop - np.exp(-2j * np.pi * N / n**2)) > 1e-8
    return int(count)


def lowest(H, count=9):
    return eigh(H, eigvals_only=True, subset_by_index=[0, count - 1])


N, side, V0_ueV = -3, 90e-9, 300.0
e, hbar, h, me = const.e, const.hbar, const.h, const.m_e
field = abs(N) * h / (e * side**2)
ell = np.sqrt(hbar / (e * field))
cyclotron = hbar * e * field / me / e * 1e6
unit = hbar**2 / (me * side**2) / e * 1e6
V0 = V0_ueV / unit


def V_cell(u, v):
    return V0 * (np.cos(6 * np.pi * u) + np.cos(6 * np.pi * v))


def V_torus(u, v):
    return V0 * (np.cos(2 * np.pi * u) + np.cos(2 * np.pi * v))


coarse, fine = 24, 30


def extrapolated(V):
    """Levels in micro-eV with the leading (1/n^2) grid error removed."""
    Ec, Ef = (lowest(hamiltonian(n, N, V)) * unit for n in (coarse, fine))
    for E in (Ec, Ef):
        assert np.max(np.ptp(E.reshape(3, 3), axis=1)) < 1e-6
    return Ef, (fine**2 * Ef - coarse**2 * Ec) / (fine**2 - coarse**2)


free_fine, free = extrapolated(None)
_, cell = extrapolated(V_cell)
landau = cyclotron * np.repeat([0.5, 1.5, 2.5], 3)
assert np.max(abs(free / landau - 1)) < 1e-3
lifted = lowest(hamiltonian(fine, N, V_torus), 3) * unit
assert np.ptp(lifted) > 1.0
H_frac = hamiltonian(fine, -2.5)
forced = lowest(H_frac, 3) * unit
defects_frac = flux_defects(H_frac, fine, -2.5)
defects_int = flux_defects(hamiltonian(fine, N), fine, N)
assert defects_int == 0 and defects_frac == 1
assert np.ptp(forced) > 0.05 * cyclotron

# Cell translations on the torus, with the cell potential present.
n = coarse
H = hamiltonian(n, N, V_cell)
t1, t2 = translation(n, N, n // 3, 0), translation(n, N, n // 3, 1)
scale = n * n / 2
comm_good = max(np.max(abs(H @ M - M @ H)) for M in (t1, t2)) / scale
H0, short = hamiltonian(n, N), translation(n, N, n // 6, 0)
comm_short = np.max(abs(H0 @ short - short @ H0)) / scale
assert comm_good < 1e-9 and comm_short > 0.1
_, vec = eigh(H, subset_by_index=[0, 2])
swap = vec.conj().T @ (t1 @ t2 @ t1.conj().T @ t2.conj().T) @ vec
swap_deg = np.degrees(np.angle(np.trace(swap)))
predicted_deg = np.degrees(-e * field * (side / 3)**2 / hbar)
assert np.max(abs(swap - np.exp(1j * np.radians(predicted_deg)) * np.eye(3))) < 1e-8
eig_t1 = np.linalg.eigvals(vec.conj().T @ t1 @ vec)
phases = np.sort(np.degrees(np.angle(eig_t1)))
assert np.max(abs(eig_t1**3 - 1)) < 1e-8
assert np.allclose(np.diff(phases), 120, atol=1e-5)


def row(values, digits=3):
    return "  ".join(f"{z:.{digits}f}" for z in values)


print("OPERATOR TESTS (dimensionless, polynomial gauge)")
print(f"largest |[pi,T]f|, magnetic translation: {magnetic_res:.1e}")
print(f"largest |[pi,S]f|, ordinary translation: {plain_res:.3f}")
print(f"residual of the exchange law: {exchange_res:.1e}")
print("OBLIQUE TORUS")
print(f"relative boundary error, N = -3: {err_int:.1e}")
print(f"relative boundary error, N = -2.5: {err_frac:.3f}")
for key, value in ranks.items():
    print(f"independent lowest-level states, N = {key}: {value}")
print("SPINLESS ELECTRON, FREE MASS, ON A SQUARE TORUS")
print(f"side: {side*1e9:.1f} nm; cell side: {side/3*1e9:.1f} nm")
print(f"N = {N}; flux quanta per cell: {N/9:.4f}")
print(f"flux quantum h/e: {h/e:.6e} Wb")
print(f"spacing of allowed fields: {h/(e*side**2):.5f} T")
print(f"field: {field:.5f} T")
print(f"magnetic length: {ell*1e9:.3f} nm")
print(f"cyclotron energy: {cyclotron:.3f} micro-eV")
print(f"amplitude of each cosine: {V0_ueV:.1f} micro-eV")
print(f"grids: {coarse} x {coarse} and {fine} x {fine} points")
print("Landau levels from formula (micro-eV):", row(landau[::3]))
print("V = 0, fine grid, lowest 9 (micro-eV):")
print(row(free_fine))
print("V = 0, extrapolated, lowest 9 (micro-eV):")
print(row(free))
print("cell-periodic V, extrapolated, lowest 9 (micro-eV):")
print(row(cell))
print("V with torus period only, fine grid, lowest 3 (micro-eV):", row(lifted))
print("forced N = -2.5, V = 0, fine grid, lowest 3 (micro-eV):", row(forced))
print(f"defective plaquettes, N = -3: {defects_int}; N = -2.5: {defects_frac}")
print(f"scaled |[H,t]|, shift by one cell: {comm_good:.1e}")
print(f"scaled |[H,t]|, shift by half a cell, V = 0: {comm_short:.3f}")
print(f"exchange phase of t1, t2, measured: {swap_deg:.4f} degrees")
print(f"exchange phase from q B area/hbar: {predicted_deg:.4f} degrees")
print("eigenphases of t1 in lowest triple (degrees):", row(phases))
print("verified")
```

Output:

```
OPERATOR TESTS (dimensionless, polynomial gauge)
largest |[pi,T]f|, magnetic translation: 1.6e-16
largest |[pi,S]f|, ordinary translation: 0.908
residual of the exchange law: 8.3e-17
OBLIQUE TORUS
relative boundary error, N = -3: 9.8e-16
relative boundary error, N = -2.5: 1.424
independent lowest-level states, N = -2: 2
independent lowest-level states, N = -3: 3
independent lowest-level states, N = -4: 4
SPINLESS ELECTRON, FREE MASS, ON A SQUARE TORUS
side: 90.0 nm; cell side: 30.0 nm
N = -3; flux quanta per cell: -0.3333
flux quantum h/e: 4.135668e-15 Wb
spacing of allowed fields: 0.51058 T
field: 1.53173 T
magnetic length: 20.730 nm
cyclotron energy: 177.325 micro-eV
amplitude of each cosine: 300.0 micro-eV
grids: 24 x 24 and 30 x 30 points
Landau levels from formula (micro-eV): 88.662  265.987  443.312
V = 0, fine grid, lowest 9 (micro-eV):
88.430  88.430  88.430  264.828  264.828  264.828  440.301  440.301  440.301
V = 0, extrapolated, lowest 9 (micro-eV):
88.662  88.662  88.662  265.984  265.984  265.984  443.301  443.301  443.301
cell-periodic V, extrapolated, lowest 9 (micro-eV):
33.705  33.705  33.705  155.792  155.792  155.792  398.747  398.747  398.747
V with torus period only, fine grid, lowest 3 (micro-eV): -277.976  -81.973  90.352
forced N = -2.5, V = 0, fine grid, lowest 3 (micro-eV): 72.276  73.726  145.046
defective plaquettes, N = -3: 0; N = -2.5: 1
scaled |[H,t]|, shift by one cell: 1.3e-15
scaled |[H,t]|, shift by half a cell, V = 0: 2.000
exchange phase of t1, t2, measured: -120.0000 degrees
exchange phase from q B area/hbar: -120.0000 degrees
eigenphases of t1 in lowest triple (degrees): -120.000  0.000  120.000
verified
```
